\section*{Does a faster pad slow down tungsten removal?}

\subsection*{Question}

I polish a tungsten-coated wafer on a smooth, ungrooved pad. The carrier presses with a mean pressure $P=$ 28 kPa, the wafer measures $L=$ 0.2 m along the sliding direction, and the pad now slides at $U=$ 1.2 m/s. I suspect that the slurry carries part of the load at this speed, and that the tungsten loses contact pressure as a result.

For an estimate I take these assumed values:

\begin{itemize}
\item slurry viscosity $\eta=$ 0.0015 Pa s;
\item gap between the wafer and the mean plane of the pad: $h=$ 50 $\mu$m at the trailing edge and $rh$ at the leading edge, with $r=$ 2;
\item removal coefficient $k=$ 0.4 nm/(kPa m), which is the depth of tungsten removed per metre of sliding and per kPa of contact pressure.
\end{itemize}

The pad asperities hold the gap, so I take it as the same at every speed.

\begin{enumerate}
\item How much of the load does the slurry carry now, and what is the mean removal rate?
\item Which speed gives the highest mean removal rate, and how high is it?
\item At which speed does contact end?
\item Which carrier pressure would make my present speed the best one?
\item How far do the answers to part 2 move if the asperities yield a little? For this part I assume that the contact pressure falls by a factor $e$ for each $\lambda=$ 2 $\mu$m by which the wafer rises.
\end{enumerate}

\subsection*{Answer}

Yes, in this model you are past the maximum. The best speed is 0.734 m/s, half the speed at which contact ends. Slowing down to it raises the mean removal rate from 2.46 nm/s to 4.11 nm/s.

\textbf{Premises.} The slurry is Newtonian and incompressible, its flow is steady, and its inertia is left out. The wafer does not rotate, and the carrier holds its tilt. Slurry flows along the sliding direction $x$ alone, with no leakage at the sides. The pad is impermeable, and its asperities leave the flow channel clear. Pressures are measured relative to the ambient pressure. Since the pad has no grooves, ambient pressure is imposed at the leading and trailing edges and nowhere between them.

\textbf{Step 1: the flow in the gap.} Let the pad surface at $z=0$ move in the $+x$ direction at speed $U$, below a wafer at rest. The local gap is
\begin{equation}
H(x)=h\left[r-(r-1)\frac{x}{L}\right],\qquad 0\le x\le L .
\end{equation}
In a thin film the pressure $p$ depends on $x$ alone, and the force balance on the liquid is $\eta\,\partial^2u/\partial z^2=dp/dx$. With $u=U$ at the pad and $u=0$ at the wafer,
\begin{equation}
u=\frac{1}{2\eta}\frac{dp}{dx}\,z(z-H)+U\left(1-\frac{z}{H}\right).
\end{equation}
Integration over the gap gives the flow per unit width,
\begin{equation}
q=-\frac{H^3}{12\eta}\frac{dp}{dx}+\frac{UH}{2}.
\end{equation}
Conservation of volume makes $q$ independent of $x$. Write $q=UH_m/2$, where $H_m$ is the gap at which $dp/dx=0$. Then
\begin{equation}
\frac{dp}{dx}=6\eta U\,\frac{H-H_m}{H^3}.
\label{eq:gradient}
\end{equation}

\textbf{Step 2: the pressure.} Because $dH/dx=-(r-1)h/L$, equation \eqref{eq:gradient} can be integrated over $H$. The two conditions $p=0$ at $H=rh$ and at $H=h$ fix the integration constant and $H_m=2rh/(1+r)$. The result is
\begin{equation}
p=\frac{6\eta UL}{(r^2-1)h^2}\,\frac{(H-h)(rh-H)}{H^2}.
\label{eq:pressure}
\end{equation}
For $r>1$ this is positive everywhere between the edges, so the slurry pushes the wafer up.

\textbf{Step 3: the load on the slurry.} The mean of \eqref{eq:pressure} over the wafer follows with $\zeta=H/h$:
\begin{equation}
\bar p=\frac{6\eta UL}{(r-1)^2(r+1)h^2}\int_1^r\frac{(\zeta-1)(r-\zeta)}{\zeta^2}\,d\zeta .
\end{equation}
The integral equals $(r+1)\ln r-2(r-1)$. Hence
\begin{equation}
\bar p=c\,\frac{\eta UL}{h^2},\qquad
c=\frac{6}{(r-1)^2}\left[\ln r-\frac{2(r-1)}{r+1}\right].
\label{eq:mean}
\end{equation}
For your gap ratio $c=$ 0.159. It is convenient to collect the factors in front of the speed:
\begin{equation}
B=\frac{c\,\eta L}{h^2}
=\frac{0.159\times(0.0015\,\mathrm{Pa\,s})\times(0.2\,\mathrm{m})}{(50\,\mu\mathrm{m})^2}
=19.1\,\mathrm{kPa\,s/m}.
\end{equation}
So each additional m/s moves 19.1 kPa of mean pressure from the asperities to the slurry, as long as contact lasts.

\textbf{Step 4: load sharing and removal.} Let $p_a(x)$ be the contact pressure, averaged locally over many asperities. The vertical force balance on the wafer is $P=\bar p_a+\bar p$. Take Preston's law with a constant $k$, so that the local removal rate is $kUp_a(x)$. This is linear in $p_a$, so its mean over the wafer depends on the mean contact pressure and not on where the contacts lie:
\begin{equation}
\mathcal R(U)=kU\bar p_a=kU\,(P-BU),\qquad 0\le U\le \frac{P}{B}.
\label{eq:rate}
\end{equation}
The factor $U$ is the sliding distance per unit time. The bracket is the load left for the asperities. Completing the square shows the maximum directly:
\begin{equation}
\mathcal R(U)=\frac{kP^2}{4B}-kB\left(U-\frac{P}{2B}\right)^2 .
\label{eq:square}
\end{equation}
The second term is never positive and vanishes at one speed. Therefore
\begin{equation}
U^*=\frac{P}{2B}=\frac{Ph^2}{2c\,\eta L},\qquad
\mathcal R_{\max}=\frac{kPU^*}{2}.
\label{eq:peak}
\end{equation}
Contact ends when the bracket in \eqref{eq:rate} reaches zero, at $U_L=P/B=2U^*$. At the best speed the slurry and the asperities carry half the load each.

\textbf{Part 1: your present speed.} The slurry carries
\begin{equation}
\bar p=BU=(19.1\,\mathrm{kPa\,s/m})\times(1.2\,\mathrm{m/s})=22.9\,\mathrm{kPa},
\end{equation}
which is 81.7\% of the load. The asperities keep 5.12 kPa, and the mean removal rate is
\begin{equation}
\begin{aligned}
\mathcal R&=(0.4\,\mathrm{nm/(kPa\,m)})\times(1.2\,\mathrm{m/s})\times(5.12\,\mathrm{kPa})\\
&=2.46\,\mathrm{nm/s}.
\end{aligned}
\end{equation}

\textbf{Part 2: the maximum.} From \eqref{eq:peak},
\begin{equation}
U^*=\frac{28\,\mathrm{kPa}}{2\times 19.1\,\mathrm{kPa\,s/m}}=0.734\,\mathrm{m/s},
\end{equation}
\begin{equation}
\begin{aligned}
\mathcal R_{\max}&=\tfrac12\,(0.4\,\mathrm{nm/(kPa\,m)})\times(28\,\mathrm{kPa})\times(0.734\,\mathrm{m/s})\\
&=4.11\,\mathrm{nm/s}.
\end{aligned}
\end{equation}
This is 1.67 times your present rate. The coefficient $k$ scales both rates alike and drops out of this ratio and out of $U^*$.

\textbf{Part 3: the end of contact.} The lift-off speed is $U_L=2U^*=$ 1.47 m/s. The table collects the states. Its first row uses the symmetry of \eqref{eq:square} about $U^*$: the speed $U_L-U$ gives the same removal rate as $U$.

\begin{center}
\begin{tabular}{lcccc}
State & Speed (m/s) & Slurry (kPa) & Asperities (kPa) & Rate (nm/s)\\
\hline
Slow partner of present speed & 0.269 & 5.12 & 22.9 & 2.46\\
Maximum & 0.734 & 14 & 14 & 4.11\\
Present speed & 1.2 & 22.9 & 5.12 & 2.46\\
Lift-off & 1.47 & 28 & 0 & 0
\end{tabular}
\end{center}

\textbf{Part 4: moving the maximum to your speed.} Set $U^*=U$ in \eqref{eq:peak} and solve for the pressure, with the gap unchanged:
\begin{equation}
P'=2BU=2\times(19.1\,\mathrm{kPa\,s/m})\times(1.2\,\mathrm{m/s})=45.8\,\mathrm{kPa}.
\end{equation}
The rate would then be $kP'U/2=$ 11.0 nm/s. At fixed $B$ the best speed grows as $P$ and the maximum rate as $P^2$, because $\mathcal R_{\max}=kP^2/(4B)$.

\textbf{Part 5: asperities that yield.} Now let the wafer rise by $\delta$ from its position at $U=0$, with its tilt unchanged. The difference between the edge gaps stays $\Delta=(r-1)h$, while the gap at mid-length becomes $a=(r+1)h/2+\delta$. Inserting the new edge gaps $a\pm\Delta/2$ in \eqref{eq:mean} gives the slurry pressure per unit speed:
\begin{equation}
B(\delta)=\frac{6\eta L}{\Delta^2}\left[\ln\frac{a+\Delta/2}{a-\Delta/2}-\frac{\Delta}{a}\right].
\end{equation}
The derivative of the square bracket with respect to $a$ is $-\Delta^3/[a^2(4a^2-\Delta^2)]$. It is negative, so a risen wafer gets less support from the slurry at the same speed.

Let $s=\bar p_a/P$ be the asperities' share of the load. At $U=0$ they carry everything, so your exponential law reads $s=e^{-\delta/\lambda}$, or $\delta=\lambda\ln(1/s)$. The force balance $P=sP+B(\delta)U$ then yields
\begin{equation}
U=\frac{P(1-s)}{B(\delta)},\qquad
\mathcal R=kUsP=\frac{kP^2\,s(1-s)}{B(\delta)} .
\label{eq:soft}
\end{equation}
For $\lambda\to0$ at fixed $s>0$ the rise vanishes, $B(\delta)$ returns to $B$, and the maximum lies at $s=\tfrac12$, as in \eqref{eq:peak}.

With $\lambda=$ 2 $\mu$m, numerical maximisation of \eqref{eq:soft} over $s$ gives $s=$ 0.479 and a rise of 1.47 $\mu$m. The corresponding speed and rate are
\begin{equation}
U=0.814\,\mathrm{m/s},\qquad \mathcal R=4.36\,\mathrm{nm/s}.
\end{equation}
The best speed is thus 10.9\% higher than for the fixed gap, and the maximum rate is 6.11\% higher. Your present speed still lies above the best one. The sharp lift-off of part 3 disappears, since $s=e^{-\delta/\lambda}$ stays positive for every finite rise.